APPENDIX. ACOUSTIC ATTENUATION AND GAIN IN A PIEZOELECTRIC SEMICONDUCTOR

Conventions and premises

A plane shear wave travels along x in an n-type piezoelectric crystal. First-order quantities vary as exp[i(kx − ωt)] with real ω > 0, so Im k = α > 0 means that the amplitude decays as exp(−αx), and α < 0 means that it grows. The symbol q > 0 is the elementary charge. A dc field of magnitude E₀ points along −x and drives the electrons along +x with the drift speed v_d = μE₀.

The displacement u is transverse, the strain is S = ∂u/∂x, and the wave's electric field E₁ is longitudinal and quasi-static. With stress T and electric displacement D₁, the piezoelectric relations are

  T = cS − eE₁,  D₁ = eS + εE₁,

where c is the stiffness at constant field, ε the permittivity at constant strain and e the piezoelectric constant. The coupling is measured by K² = e²/(εc), and v_s = √(c/ρ_m) is the sound speed without coupling, for mass density ρ_m.

Six premises enter:
(a) The carrier mean free path l satisfies kl ≪ 1 and the relaxation time τ satisfies ωτ ≪ 1, so the current follows a local drift-diffusion law.
(b) The wave is weak enough for linear response.
(c) The mobility μ and the diffusion coefficient D_n do not depend on the field.
(d) No charge is trapped.
(e) K² ≪ 1.
(f) The carriers are the sole source of loss or gain.

Problem 1. The charge carried along by the wave

Find the relation between D₁ and E₁ that the drifting electrons impose.

Solution. The electron density is n = n₀ − ρ/q, where ρ is the charge density of the wave. The current density is

  J = qμnE + qD_n ∂n/∂x,  E = −E₀ + E₁.

The first-order terms, with σ = qμn₀, are

  J₁ = σE₁ + v_d ρ − D_n ∂ρ/∂x.

The second term is bunched charge moving with the drift. It has a plus sign because the field −E₀ multiplies the density change −ρ/q.

Charge conservation, ∂ρ/∂t + ∂J₁/∂x = 0, becomes

  [−i(ω − kv_d) + k²D_n] ρ = −ikσE₁.

Gauss's law gives ρ = ikD₁. After division by ik,

  D₁ = −iσE₁/Ω,  Ω = ω − kv_d + ik²D_n.  (1)

For real k, the real part of Ω is ω − kv_d, the wave frequency seen by an observer who moves with the drift speed of the electrons. It changes sign when the drift overtakes the wave, and the later change from loss to gain starts here.

Problem 2. The stiffness of the loaded crystal

Eliminate the electric field and find the ratio of stress to strain.

Solution. Equation (1) and D₁ = eS + εE₁ give

  εE₁ (1 + iω_c/Ω) = −eS,  ω_c = σ/ε.

The rate ω_c is the dielectric relaxation frequency. Solving for the field,

  E₁ = −(e/ε) F S,  F = Ω/(Ω + iω_c).  (2)

Insertion into the stress relation gives

  T/S = c(1 + K²F).  (3)

Two limits show what F does. For ω_c → 0 at fixed Ω ≠ 0, F → 1: no charge screens the piezoelectric field, and the stiffness rises to c(1 + K²). For ω_c → ∞ at fixed Ω, F → 0: the electrons cancel the field and the stiffness returns to c. Between these limits, for real k,

  Im F = −ω_c(ω − kv_d)/[(ω − kv_d)² + (k²D_n + ω_c)²].

For ω ≠ kv_d stress and strain are therefore out of phase, and the wave can exchange energy with the carriers. For ω = kv_d they are in phase.

Problem 3. The attenuation coefficient

Find Im k to first order in K².

Solution. The equation of motion ρ_m ∂²u/∂t² = ∂T/∂x and equation (3) give

  ω² = k²v_s² [1 + K²F(k)].  (4)

For K² = 0 the forward wave has k = ω/v_s. To first order in K², F may be evaluated at this k:

  k = (ω/v_s)(1 − ½K²F),  α = −(ωK²/2v_s) Im F.  (5)

Define

  g = 1 − v_d/v_s,  ω_D = v_s²/D_n,  H = ω_c/ω + ω/ω_D.

At k = ω/v_s one has Ω = ω(g + iω/ω_D) and Ω + iω_c = ω(g + iH). Therefore

  F = 1 − i(ω_c/ω)/(g + iH) = 1 − (ω_c/ω)(H + ig)/(g² + H²).

The imaginary part is Im F = −(ω_c/ω) g/(g² + H²), and equation (5) becomes

  α = (K²/2)(ω_c/v_s) g / [g² + (ω_c/ω + ω/ω_D)²].  (6)

This is the Hutson-White attenuation of the amplitude. The intensity decays with 2α. The denominator is positive, so α has the sign of g: the wave is damped for v_d < v_s, unaffected by the carriers in amplitude at v_d = v_s, and amplified for v_d > v_s.

The real part of F fixes the phase velocity to the same order:

  ω/Re k = v_s {1 + ½K² [1 − (ω_c/ω)H/(g² + H²)]}.

Problem 4. The energy balance behind the gain

Show that the energy lost by the wave equals the work of its field on the carriers, and recover equation (6) from this balance.

Solution. Multiply the equation of motion by ∂u/∂t and use the piezoelectric relations. With the mechanical energy flux P = −T ∂u/∂t,

  −∂P/∂x = ∂/∂t [½ρ_m(∂u/∂t)² + ½cS² + ½εE₁²] − E₁ ∂D₁/∂t.

Gauss's law and charge conservation give ∂(∂D₁/∂t + J₁)/∂x = 0. For a wave with k ≠ 0 this requires ∂D₁/∂t = −J₁, so the last term is +E₁J₁. In the time average the stored energy drops out, and because the mean flux varies as exp(−2αx),

  2α⟨P⟩ = ⟨E₁J₁⟩.  (7)

From J₁ = iωD₁, D₁ = eS(1 − F) and equation (2),

  ⟨E₁J₁⟩ = ½Re(J₁E₁*) = −½ω(e²/ε)|S|² Im F.

To leading order ⟨P⟩ = ½cv_s|S|². Division gives α = −(ωK²/2v_s) Im F, which is equation (5) again.

For v_d > v_s the average ⟨E₁J₁⟩ is negative. The alternating current then has a component in antiphase with the alternating field, and the drifting electrons deliver power to the wave.

Problem 5. Where the gain is largest

Find the frequency, the drift speed and the conductivity that maximise the gain, each with the other parameters fixed.

Solution. (i) Frequency. In equation (6) ω enters through H alone. The inequality between arithmetic and geometric means gives

  H = ω_c/ω + ω/ω_D ≥ 2√(ω_c/ω_D),

with equality at

  ω_m = √(ω_c ω_D).  (8)

For each fixed g < 0 the gain peaks at ω_m, and for each fixed g > 0 the attenuation peaks there too. The two sides of the peak follow from equation (6):

  ω → 0:  α → K²gω²/(2v_s ω_c),
  ω → ∞:  α → K²gω_c ω_D²/(2v_s ω²).

At low frequency the carriers screen the field. At high frequency diffusion smooths the bunches.

If the Einstein relation D_n = μk_BT_L/q holds at lattice temperature T_L, then D_n/ω_c = εk_BT_L/(q²n₀) = λ_D², the square of the Debye length. Equation (8) becomes ω_m = v_s/λ_D. The peak lies at kλ_D = 1, and its position does not depend on the mobility.

(ii) Drift speed. At fixed ω and ω_c the factor −g/(g² + H²) is largest at g = −H, where it equals 1/(2H). The best drift speed is v_d = v_s(1 + H), and the gain is

  −α = K²ω_c/(4v_s H).  (9)

If the frequency is free as well, H takes its smallest value and

  −α = K²√(ω_c ω_D)/(8v_s).  (10)

(iii) Conductivity. At fixed ω and g < 0 put z = ω_c/ω. The gain is proportional to z/[g² + (z + ω/ω_D)²], whose derivative vanishes when g² + (ω/ω_D)² = z². Hence

  ω_c = ω√[g² + (ω/ω_D)²].  (11)

Conditions (8) and (11) answer different questions: the first tunes the wave to a given crystal, the second tunes the crystal to a given wave.

Problem 6. Parameters for a shear wave in CdS

A shear wave of frequency 45 MHz travels perpendicular to the hexagonal axis of CdS, with its displacement along that axis. The temperature is 300 K and K² = 0.036. Find v_s, ω_c and ω_D, and check premise (a).

Solution. For this geometry c is C44, e is e₁₅ and ε is the permittivity perpendicular to the axis. The density follows from the lattice constants a = 4.136 Å and c₀ = 6.714 Å (compiled by Biswas 2022). The wurtzite cell has volume (√3/2)a²c₀ and holds two formula units, with atomic masses 112.41 amu for Cd and 32.06 amu for S. This gives

  ρ_m = 4820 kg/m³.

With C44 = 15.33 GPa (compiled by Oses 2018), taken as the stiffness at constant field,

  v_s = √(C44/ρ_m) = 1780 m/s.

The static dielectric constant is 8.42 (300 K, compiled by Rakita 2019). Its direction is not stated, and it is taken here as the constant-strain value perpendicular to the axis.

The carriers are those of a model: an assumed mobility μ = 300 cm²/(V s), an assumed electron density n₀ = 5 × 10¹² cm⁻³, and an assumed effective mass of 0.2 free-electron masses. The Einstein relation is used for D_n. Then

  σ = qμn₀ = 0.0240 S/m,
  ω_c = σ/ε = 3.22 × 10⁸ s⁻¹,
  D_n = μk_BT_L/q = 7.76 cm²/s,
  ω_D = v_s²/D_n = 4.10 × 10⁹ s⁻¹,
  ω = 2.83 × 10⁸ s⁻¹.

The two terms of H are ω_c/ω = 1.14 and ω/ω_D = 0.0690, so H = 1.21. Screening contributes more to H than diffusion does.

For premise (a), the relaxation time is τ = μm*/q = 34.1 fs. Multiplied by the thermal speed √(3k_BT_L/m*), it gives a mean free path l = 8.91 nm. With k = ω/v_s one finds kl = 0.00141 and ωτ = 9.65 × 10⁻⁶. Both are far below one, and the local current law applies to the model.

Problem 7. From loss to gain at the given frequency

Find the attenuation without drift, the threshold field, and the gain at E₀ = 1000 V/cm. How much does the wave gain over a path of 1 mm?

Solution. The prefactor of equation (6) is (K²/2)(ω_c/v_s) = 32.5 cm⁻¹. Without drift g = 1, and

  α = 13.2 cm⁻¹.

The threshold v_d = v_s is reached at E₀ = v_s/μ = 594 V/cm. At 1000 V/cm the drift speed is 3000 m/s, so g = −0.683 and

  α = −11.5 cm⁻¹.

The negative sign means gain. By equation (9) the best field at this frequency is v_s(1 + H)/μ. The following values summarise the model:

  E₀ (V/cm) | g | α (cm⁻¹)
  0 | 1 | 13.2
  500 | 0.159 | 3.47
  594 | 0 | 0
  1000 | −0.683 | −11.5
  1310 | −1.21 | −13.5

Over a path L the amplitude is multiplied by exp(−αL). For L = 1 mm and E₀ = 1000 V/cm this factor is 3.17, a gain of 20 log₁₀ exp(−αL) = 10.0 dB.

Problem 8. The peak of the gain, and a check of the expansion in K²

Keep E₀ = 1000 V/cm. Compare 45 MHz with the frequency of largest gain, find the electron density best suited to 45 MHz, and test the first-order result against the full dispersion relation.

Solution. Equation (8) gives ω_m/2π = 183 MHz. The given wave lies below the peak. At the peak H falls to 0.561, and equation (6) gives α = −28.5 cm⁻¹, a larger gain than at 45 MHz. There kl = 0.00574, so premise (a) still holds.

If the wave is fixed at 45 MHz and the density is free, equation (11) gives

  n₀ = (εω/qμ)√[g² + (ω/ω_D)²] = 3.01 × 10¹² cm⁻³,

which is less than the density assumed above. The gain coefficient rises from 11.5 to 12.9 cm⁻¹.

For the check, return to n₀ = 5 × 10¹² cm⁻³ and write κ = kv_s/ω. Equation (4) for the forward wave becomes

  κ = [1 + K²F(κ)]^(−1/2),
  F(κ) = 1 − i(ω_c/ω) / (1 − κv_d/v_s + iκ²ω/ω_D + iω_c/ω).

Starting from κ = 1 and inserting each result on the right-hand side, three steps give Im κ = −0.00701. The corresponding α = (ω/v_s) Im κ is −11.1 cm⁻¹, against −11.5 cm⁻¹ from equation (6). The two agree within 5 percent.

For the model crystal under premises (a) to (f), the shear wave at 45 MHz is therefore damped by the carriers below 594 V/cm and amplified above it.